# Spin-orbit plane-wave matrix elements from j-dependent pseudopotentials: verification in Python

```python
"""
Result under test: a semilocal j-dependent pseudopotential in channel l equals
    V_l + V_l^SO L.S,
    V_l    = [(l+1) V_(l+1/2) + l V_(l-1/2)] / (2l+1),
    V_l^SO = 2 [V_(l+1/2) - V_(l-1/2)] / (2l+1),
and its p-channel spin-orbit element between plane waves K (bra), K' (ket) is
    -i (6 pi / volume) g (K x K').sigma,
    g = integral r^2 V_1^SO j1(Kr) j1(K'r) dr / (K K').
Here L is orbital angular momentum, S = sigma/2 is spin (hbar = 1), and j1 is
a spherical Bessel function. Radial model: amplitude * exp(-r^2/b^2).
Energies are in eV and lengths in angstrom. The example is a diamond-structure
model crystal with rough parameters in the regime of germanium.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import ive, lpmv

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV angstrom^2
HARTREE = const.physical_constants["Hartree energy in eV"][0]

lattice = 5.65                       # angstrom
local_form = {3: -3.1, 8: 0.14, 11: 0.82}   # eV, keyed by |G|^2 in (2 pi/a)^2
amp_upper, amp_lower = -4.0, -14.0   # eV, j = 3/2 and j = 1/2
width = 0.6                          # angstrom
volume = lattice**3 / 4
unit_q = 2 * np.pi / lattice


def split_parts(l, upper, lower):
    scalar = ((l + 1) * upper + l * lower) / (2 * l + 1)
    return scalar, 2 * (upper - lower) / (2 * l + 1)


def angular_matrices(l):
    """L.S and the two projectors on j, the latter by diagonalizing J^2."""
    m = np.arange(l, -l - 1, -1)
    raising = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1.0)), 1)
    orbital = [(raising + raising.T) / 2, (raising - raising.T) / 2j,
               np.diag(m).astype(complex)]
    one = np.eye(2 * l + 1)
    total = [np.kron(orbital[a], np.eye(2)) + np.kron(one, PAULI[a] / 2)
             for a in range(3)]
    values, vectors = np.linalg.eigh(sum(t @ t for t in total))
    projectors = []
    for j in (l + 0.5, l - 0.5):
        chosen = vectors[:, np.abs(values - j * (j + 1)) < 1e-8]
        assert chosen.shape[1] == round(2 * j + 1)
        projectors.append(chosen @ chosen.conj().T)
    l_dot_s = sum(np.kron(orbital[a], PAULI[a] / 2) for a in range(3))
    return l_dot_s, projectors


def harmonic(l, m, cos_theta, phi):
    n = abs(m)
    norm = np.sqrt((2*l + 1) / (4*np.pi) * factorial(l - n) / factorial(l + n))
    y = norm * lpmv(n, l, cos_theta) * np.exp(1j * n * phi)
    return y if m >= 0 else (-1)**n * y.conj()


def direct_element(l, bra, ket, upper, lower, b):
    """2x2 spin matrix (times volume) by projecting plane waves numerically."""
    x, wx = np.polynomial.legendre.leggauss(60)
    r, wr = 3 * b * (x + 1), 3 * b * wx
    c, wc = np.polynomial.legendre.leggauss(30)
    phi = 2 * np.pi * np.arange(60) / 60
    cc, pp = [z.ravel() for z in np.meshgrid(c, phi, indexing="ij")]
    weight = np.repeat(wc, 60) * 2 * np.pi / 60
    s = np.sqrt(1 - cc**2)
    direction = np.array([s * np.cos(pp), s * np.sin(pp), cc])
    ys = np.array([harmonic(l, m, cc, pp) for m in range(l, -l - 1, -1)])

    def project(k):
        wave = np.exp(1j * np.outer(r, k @ direction))
        return (wave * weight) @ ys.conj().T

    radial = wr * r**2 * np.exp(-r**2 / b**2)
    overlap = np.einsum("r,rm,rn->mn", radial, project(bra).conj(),
                        project(ket))
    p_up, p_low = angular_matrices(l)[1]
    operator = (upper * p_up + lower * p_low).reshape(2*l + 1, 2, 2*l + 1, 2)
    return np.einsum("mn,msnt->st", overlap, operator)


def reduced_radial(l, k1, k2, b):
    """Gaussian radial integral divided by (K K')^l, finite at K = 0."""
    x = np.maximum(k1 * k2 * b**2 / 2, 1e-8)
    return (np.pi * b**2 / 4 * (b**2 / 2)**(l + 0.5) * x**(-l - 0.5)
            * ive(l + 0.5, x) * np.exp(-(k1 - k2)**2 * b**2 / 4))


def channel(l, bras, kets, b):
    """Unit-amplitude scalar element and real vector X; SO part is -i X.sigma.
    Both are multiplied by the volume."""
    dot = bras @ kets.T
    k1 = np.linalg.norm(bras, axis=1)[:, None]
    k2 = np.linalg.norm(kets, axis=1)[None, :]
    g = reduced_radial(l, k1, k2, b)
    cross = np.cross(bras[:, None, :], kets[None, :, :])
    if l == 1:
        return 12*np.pi * g * dot, 6*np.pi * g[..., None] * cross
    scalar = 20 * np.pi * g * (3 * dot**2 - (k1 * k2)**2) / 2
    return scalar, 30 * np.pi * (g * dot)[..., None] * cross


def formula_element(l, bra, ket, upper, lower, b):
    scalar_amp, so_amp = split_parts(l, upper, lower)
    sc, vec = channel(l, bra[None, :], ket[None, :], b)
    return (scalar_amp * sc[0, 0] * np.eye(2)
            - 1j * so_amp * np.einsum("a,ast->st", vec[0, 0], PAULI))


def crystal(cut, k=(0.0, 0.0, 0.0), b=width, l=1):
    """Kinetic+local matrix, unit scalar matrix, unit SO vector matrix."""
    rng = range(-9, 10)
    n = np.array([(h, i, j) for h in rng for i in rng for j in rng
                  if h % 2 == i % 2 == j % 2])
    n = n[np.sum((n + np.array(k))**2, axis=1) <= cut + 1e-9]
    waves = unit_q * (n + np.array(k))
    diff = n[:, None, :] - n[None, :, :]
    structure = np.cos(np.pi / 4 * diff.sum(axis=2))
    square = (diff**2).sum(axis=2)
    base = np.diag(KINETIC * (waves**2).sum(axis=1))
    for shell, value in local_form.items():
        base = base + value * (square == shell) * structure
    sc, vec = channel(l, waves, waves, b)
    return (base, 2 * structure * sc / volume,
            2 * structure[..., None] * vec / volume)


def with_spin(spinless, vec, so_amp):
    h = np.kron(np.eye(2), spinless).astype(complex)
    for a in range(3):
        h += np.kron(PAULI[a], -1j * so_amp * vec[:, :, a])
    return h


def lowest(h, count=12):
    return eigh(h, eigvals_only=True, subset_by_index=[0, count - 1])


def splitting(levels):
    return levels[4:8].mean() - levels[2:4].mean()


# Operator identity for several l, with projectors found from J^2
identity_error = 0.0
for l in (1, 2, 3):
    l_dot_s, (p_up, p_low) = angular_matrices(l)
    sc_amp, so_amp = split_parts(l, 1.7, -2.9)
    target = 1.7 * p_up - 2.9 * p_low
    found = sc_amp * np.eye(len(target)) + so_amp * l_dot_s
    identity_error = max(identity_error, np.abs(found - target).max())
    assert abs(np.trace(target).real / len(target) - sc_amp) < 1e-12
assert identity_error < 1e-12

# Plane-wave elements against direct projection and quadrature
rng = np.random.default_rng(4)
element_error = hermitian_error = reversal_error = 0.0
for l in (1, 2):
    for trial in range(3):
        k1, k2 = rng.uniform(-2, 2, (2, 3))
        direct = direct_element(l, k1, k2, amp_upper, amp_lower, width)
        swapped = direct_element(l, k2, k1, amp_upper, amp_lower, width)
        reverse = direct_element(l, -k1, -k2, amp_upper, amp_lower, width)
        derived = formula_element(l, k1, k2, amp_upper, amp_lower, width)
        element_error = max(element_error, np.abs(direct - derived).max())
        hermitian_error = max(hermitian_error,
                              np.abs(direct - swapped.conj().T).max())
        rotated = PAULI[1] @ direct.conj() @ PAULI[1]
        reversal_error = max(reversal_error, np.abs(reverse - rotated).max())
assert max(element_error, hermitian_error, reversal_error) < 1e-8

# One matrix element followed in detail
scalar_amp, so_amp = split_parts(1, amp_upper, amp_lower)
bra = unit_q * np.array([1.0, 1.0, 1.0])
ket = unit_q * np.array([1.0, -1.0, -1.0])
k_len = np.linalg.norm(bra)
g_unit = float(reduced_radial(1, k_len, k_len, width))
one_atom = formula_element(1, bra, ket, amp_upper, amp_lower, width) / volume
one_scalar = np.trace(one_atom).real / 2
one_so = one_atom - one_scalar * np.eye(2)
direct_one = direct_element(1, bra, ket, amp_upper, amp_lower, width) / volume
assert np.abs(one_atom - direct_one).max() < 1e-9
pair_factor = 2 * np.cos(np.pi / 4 * 4)     # G-G' = (0,2,2)

# Crystal at Gamma
CUT = 36
base, p_unit, so_vec = crystal(CUT)
spinless = base + scalar_amp * p_unit
e0, c0 = np.linalg.eigh(spinless)
assert np.ptp(e0[1:4]) < 1e-8 and e0[4] > e0[3] and e0[1] - e0[0] > 1
h_full = with_spin(spinless, so_vec, so_amp)
crystal_defect = np.abs(h_full - h_full.conj().T).max()
assert crystal_defect < 1e-11
so_only = h_full - np.kron(np.eye(2), spinless)
without_i = so_only / 1j
defect_without_i = np.abs(without_i - without_i.conj().T).max()
assert defect_without_i > 1e-3
levels = lowest(h_full)
delta = splitting(levels)
assert np.ptp(levels[2:4]) < 1e-8 and np.ptp(levels[4:8]) < 1e-8
assert delta > 0

# First-order splitting and second-order motion of the weighted centroid
triplet = c0[:, 1:4]
p_weight = np.trace(triplet.T @ p_unit @ triplet) / 3
first_order = p_weight * (amp_upper - amp_lower)
weak = lowest(with_spin(spinless, so_vec, 0.01 * so_amp))
weak_ratio = splitting(weak) / (0.01 * first_order)
assert abs(weak_ratio - 1) < 2e-3
moves = [lowest(with_spin(spinless, so_vec, s * so_amp))[2:8].mean()
         - e0[1:4].mean() for s in (0.1, 0.05)]
move_ratio = moves[0] / moves[1]
assert abs(move_ratio - 4) < 0.2
centroid_shift = levels[2:8].mean() - e0[1:4].mean()
plain_amp = (amp_upper + amp_lower) / 2
plain_level = np.linalg.eigvalsh(base + plain_amp * p_unit)[1:4].mean()
plain_error = plain_level - e0[1:4].mean()
assert abs(centroid_shift) < abs(plain_error)

# Inversion and time reversal together require pairs at every k
b_k, p_k, v_k = crystal(24, k=(0.13, 0.29, -0.21))
h_k = with_spin(b_k + scalar_amp * p_k, v_k, so_amp)
assert np.abs(h_k - h_k.conj().T).max() < 1e-11
e_k = lowest(h_k)
pair_gap = np.abs(e_k[1::2] - e_k[0::2]).max()
assert pair_gap < 1e-8

# Convergence with the plane-wave cutoff
converged = {}
for cut in (24, 52):
    b_c, p_c, v_c = crystal(cut)
    e_c = lowest(with_spin(b_c + scalar_amp * p_c, v_c, so_amp))
    converged[cut] = (len(b_c), splitting(e_c), e_c[8] - e_c[7])
gap = levels[8] - levels[7]
assert abs(converged[52][1] - delta) < 5e-3

# Sizes of neglected or uncertain effects
d_vec = crystal(CUT, l=2)[2]
d_amp = split_parts(2, amp_upper, amp_lower)[1]
h_d = h_full + with_spin(np.zeros_like(base), d_vec, d_amp)
d_change = splitting(lowest(h_d)) - delta
b_w, p_w, v_w = crystal(CUT, b=1.1 * width)
wide = splitting(lowest(with_spin(b_w + scalar_amp * p_w, v_w, so_amp)))
thermal = const.k * 300 / const.e


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("lattice constant", lattice, "angstrom")
show("primitive cell volume", volume, "angstrom^3")
for shell, value in local_form.items():
    show(f"local form factor, |G|^2={shell}", value, "eV")
show("p amplitude j=3/2", amp_upper, "eV")
show("p amplitude j=1/2", amp_lower, "eV")
show("Gaussian range b", width, "angstrom")
show("weighted scalar amplitude", scalar_amp, "eV")
show("spin-orbit amplitude", so_amp, "eV")
show("plain-average amplitude", plain_amp, "eV")
show("operator identity max error", identity_error, "eV", 2)
show("plane-wave element max error", element_error, "eV angstrom^3", 2)
show("direct hermiticity max error", hermitian_error, "eV angstrom^3", 2)
show("time-reversal max error", reversal_error, "eV angstrom^3", 2)
print("sample K, K' in 2pi/a: (1,1,1), (1,-1,-1)")
show("2pi/a", unit_q, "1/angstrom")
show("|K| = |K'|", k_len, "1/angstrom")
show("unit radial integral", g_unit * k_len**2, "angstrom^3")
show("unit radial integral/(K K')", g_unit, "angstrom^5")
print("K x K' (1/angstrom^2):", np.round(np.cross(bra, ket), 4))
show("one-atom scalar element", one_scalar, "eV")
print(f"one-atom SO up,up: {one_so[0, 0]:.6f} eV")
print(f"one-atom SO up,down: {one_so[0, 1]:.6f} eV")
print(f"one-atom SO down,up: {one_so[1, 0]:.6f} eV")
show("two-atom structure factor", pair_factor)
print(f"crystal SO up,up: {pair_factor * one_so[0, 0]:.6f} eV")
show("plane waves at main cutoff 36 (2pi/a)^2", len(base))
show("main kinetic cutoff", KINETIC * CUT * unit_q**2, "eV")
show("crystal H-H^dagger max", crystal_defect, "eV", 2)
show("same defect of SO block without i", defect_without_i, "eV")
show("valence triplet without SO", e0[1:4].mean(), "eV", 7)
show("twofold split-off level", levels[2:4].mean(), "eV", 7)
show("fourfold valence top", levels[4:8].mean(), "eV", 7)
print(f"split-off energy: {delta:.5f} eV = {1000*delta/HARTREE:.4f} mHa")
show("direct gap at Gamma", gap, "eV")
show("p weight within Gaussians", p_weight)
show("first-order splitting", first_order, "eV")
show("weak-SO splitting / first order", weak_ratio, digits=7)
show("centroid move ratio, SO halved", move_ratio)
show("centroid shift at full SO", centroid_shift, "eV")
show("level error from plain average", plain_error, "eV")
show("Kramers pair gap at general k", pair_gap, "eV", 2)
for cut, (count, value, gap_c) in converged.items():
    print(f"cutoff {cut}: {count} waves, split {value:.5f} eV, "
          f"gap {gap_c:.5f} eV")
show("split shift, cutoff 36 to 52", converged[52][1] - delta, "eV", 3)
show("gap shift, cutoff 36 to 52", converged[52][2] - gap, "eV", 3)
show("split change, equal d-channel difference", d_change, "eV")
show("split with b 10% larger", wide, "eV")
show("thermal energy at 300 K", thermal, "eV")
show("split-off Boltzmann factor at 300 K", np.exp(-delta / thermal), "", 3)
print("all good")
```

Output:

```
lattice constant: 5.65 angstrom
primitive cell volume: 45.091 angstrom^3
local form factor, |G|^2=3: -3.1 eV
local form factor, |G|^2=8: 0.14 eV
local form factor, |G|^2=11: 0.82 eV
p amplitude j=3/2: -4 eV
p amplitude j=1/2: -14 eV
Gaussian range b: 0.6 angstrom
weighted scalar amplitude: -7.3333 eV
spin-orbit amplitude: 6.6667 eV
plain-average amplitude: -9 eV
operator identity max error: 6.7e-16 eV
plane-wave element max error: 1.9e-14 eV angstrom^3
direct hermiticity max error: 4.4e-16 eV angstrom^3
time-reversal max error: 4.4e-16 eV angstrom^3
sample K, K' in 2pi/a: (1,1,1), (1,-1,-1)
2pi/a: 1.1121 1/angstrom
|K| = |K'|: 1.9262 1/angstrom
unit radial integral: 0.011421 angstrom^3
unit radial integral/(K K'): 0.0030785 angstrom^5
K x K' (1/angstrom^2): [ 0.      2.4734 -2.4734]
one-atom scalar element: 0.023343 eV
one-atom SO up,up: 0.000000+0.021220j eV
one-atom SO up,down: -0.021220+0.000000j eV
one-atom SO down,up: 0.021220+0.000000j eV
two-atom structure factor: -2
crystal SO up,up: -0.000000-0.042441j eV
plane waves at main cutoff 36 (2pi/a)^2: 259
main kinetic cutoff: 169.62 eV
crystal H-H^dagger max: 0 eV
same defect of SO block without i: 0.14463 eV
valence triplet without SO: 9.061946 eV
twofold split-off level: 8.614466 eV
fourfold valence top: 9.276233 eV
split-off energy: 0.66177 eV = 24.3195 mHa
direct gap at Gamma: 1.5199 eV
p weight within Gaussians: 0.065206
first-order splitting: 0.65206 eV
weak-SO splitting / first order: 1.000143
centroid move ratio, SO halved: 4.0027
centroid shift at full SO: -0.0063021 eV
level error from plain average: -0.10946 eV
Kramers pair gap at general k: 8.9e-14 eV
cutoff 24: 137 waves, split 0.66258 eV, gap 1.51992 eV
cutoff 52: 411 waves, split 0.66187 eV, gap 1.51990 eV
split shift, cutoff 36 to 52: 0.000102 eV
gap shift, cutoff 36 to 52: 1.61e-05 eV
split change, equal d-channel difference: -0.047079 eV
split with b 10% larger: 0.93607 eV
thermal energy at 300 K: 0.025852 eV
split-off Boltzmann factor at 300 K: 7.63e-12
all good
```
